# Disk-Averaged Screening and the Mass Dependence of Two-Dimensional Exciton Binding: verification in Python

```python
"""
Result under test (Hartree atomic units):
an exciton of reduced mass mu in a sheet of polarizability alpha, r0 = 2 pi alpha,
has dielectric function eps(q) = 1 + r0 q. Averaging it over the momentum disk
q < 1/a, with a = eps/(2 mu) the radius of the 2D hydrogen ground state, gives
    eps = (1 + sqrt(1 + 32 pi alpha mu / 3)) / 2
    E_b = 2 mu / eps^2 = 3/(2 r0) (1 - 1/eps)  ->  3/(4 pi alpha).
The full screened potential V(r) = -F(r/r0)/r0 is solved numerically as a
reference; there E_b r0 keeps a logarithmic dependence on g = mu r0.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import struve, y0

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
GAMMA = np.euler_gamma


def model_eps(mass, r0):
    """Closed-form self-consistent dielectric constant."""
    return 0.5 * (1 + np.sqrt(1 + 16 * mass * r0 / 3))


def model_binding(mass, r0):
    return 2 * mass / model_eps(mass, r0) ** 2


def disk_average(radius, r0, edge=1.0):
    """Average of 1 + r0 q over the disk q < edge/radius, by quadrature."""
    qmax = edge / radius
    total = quad(lambda q: 2 * np.pi * q * (1 + r0 * q), 0, qmax)[0]
    return total / (np.pi * qmax**2)


def numerical_eps(mass, r0, edge=1.0):
    """Root of the self-consistency condition, without the closed form."""
    def mismatch(eps):
        return eps - disk_average(eps / (2 * mass), r0, edge)
    return brentq(mismatch, 1.0, 1e5, xtol=1e-11)


def screened_shape(x):
    """F(x), written with Struve and Bessel functions."""
    return 0.5 * np.pi * (struve(0, x) - y0(x))


def ground_state(mass, potential, length):
    """Lowest zero-angular-momentum state in 2D, in a Gaussian basis.
    Returns energy, kinetic energy, mean radius, half of <r dV/dr>."""
    step = 0.01
    r = length * np.exp(np.arange(-20, 6, step))
    weight = 2 * np.pi * r**2 * step
    exponents = np.geomspace(2e-3, 1e7, 30)[:, None] / length**2
    basis = np.sqrt(2 * exponents / np.pi) * np.exp(-exponents * r**2)
    slope = -2 * exponents * r * basis
    overlap = (basis * weight) @ basis.T
    kinetic = (slope * weight) @ slope.T / (2 * mass)
    potential_matrix = (basis * weight * potential(r)) @ basis.T
    values, vectors = eigh(kinetic + potential_matrix, overlap)
    c = vectors[:, 0]
    density = (c @ basis) ** 2 * weight
    h = 1e-4
    r_dv = (potential(r * np.exp(h)) - potential(r * np.exp(-h))) / (2 * h)
    return values[0], c @ kinetic @ c, density @ r, 0.5 * density @ r_dv


def full_state(mass, r0):
    length = model_eps(mass, r0) / (2 * mass)
    return ground_state(mass, lambda r: -screened_shape(r / r0) / r0, length)


def full_binding(mass, r0):
    return -full_state(mass, r0)[0]


# --- sheet screening as the thin limit of a dielectric slab ---
q_test, half_width, r0_test = 0.7, 1e-5, 2.0
eps_slab = r0_test / half_width
odd = -2 * np.pi / (eps_slab * q_test)
ch, sh = np.cosh(q_test * half_width), np.sinh(q_test * half_width)
decay = np.exp(-q_test * half_width)
matching = np.array([[ch, -decay], [eps_slab * sh, decay]])
center_potential = np.linalg.solve(matching, [-odd * sh, -eps_slab * odd * ch])[0]
slab_screening = 2 * np.pi / q_test / center_potential
assert abs(slab_screening - (1 + r0_test * q_test)) < 1e-4

# --- 2D hydrogen with a constant dielectric constant ---
e_h, t_h, r_h, _ = ground_state(0.3, lambda r: -1 / (4.0 * r), 4.0 / 0.6)
assert abs(-e_h / (2 * 0.3 / 16) - 1) < 1e-4
assert abs(r_h / (4.0 / 0.6) - 1) < 1e-4

# --- self-consistent model: numerical root against closed forms ---
for mass, r0 in [(0.1, 5.0), (0.25, 75.0), (1.0, 2000.0)]:
    root = numerical_eps(mass, r0)
    binding = 2 * mass / root**2
    assert abs(root / model_eps(mass, r0) - 1) < 1e-8
    assert abs(binding * r0 / (1.5 * (1 - 1 / root)) - 1) < 1e-8
    h = 1e-3
    up = 2 * mass * np.exp(h) / numerical_eps(mass * np.exp(h), r0) ** 2
    down = 2 * mass * np.exp(-h) / numerical_eps(mass * np.exp(-h), r0) ** 2
    assert abs(np.log(up / down) / (2 * h) - 1 / (2 * root - 1)) < 1e-5
big_mass, big_r0 = 1.0, 1e7
root_big = numerical_eps(big_mass, big_r0)
assert abs(2 * big_mass / root_big**2 * big_r0 / 1.5 - 1) < 1e-3
assert abs(root_big / (2 * big_mass) / np.sqrt(big_r0 / (3 * big_mass)) - 1) < 1e-3
root_edge = numerical_eps(big_mass, big_r0, edge=2.0)
edge_plateau = 2 * big_mass / root_edge**2 * big_r0
assert abs(edge_plateau / 0.75 - 1) < 1e-3

# --- full potential: Fourier definition, exponential integral, inequalities ---
for x in (0.5, 3.0):
    fourier = mp.quadosc(lambda k: mp.besselj(0, k * x) / (1 + k),
                         [0, mp.inf], omega=x)
    laplace = quad(lambda t: np.exp(-x * t) / np.sqrt(1 + t * t), 0, np.inf)[0]
    assert abs(float(fourier) - laplace) < 1e-6
    assert abs(screened_shape(x) - laplace) < 1e-7
xs = np.geomspace(1e-3, 1e3, 400)
h = 1e-4
force = -(screened_shape(xs * np.exp(h)) - screened_shape(xs * np.exp(-h))) / (2 * h)
assert np.all(force > 0) and np.all(force < 1)
assert np.all(screened_shape(xs) > -np.log(xs / 2) - GAMMA)

# --- exponential trial function in the logarithmic potential, r0 = 1 ---
def trial_energy(log_a, g):
    a = np.exp(log_a)
    mean_v = quad(lambda s: 4 * s * np.exp(-2 * s) * (np.log(a * s / 2) + GAMMA),
                  0, 40, limit=200)[0]
    return 1 / (2 * g * a * a) + mean_v


for g in (5.0, 200.0):
    best = minimize_scalar(trial_energy, args=(g,), bounds=(-8, 3),
                           method="bounded", options={"xatol": 1e-8})
    assert abs(-best.fun - (0.5 * np.log(16 * g) - 1.5)) < 1e-6
    assert abs(np.exp(best.x) * np.sqrt(g) - 1) < 1e-3

# --- full binding: mass derivative, virial theorem, bounds ---
for g in (0.5, 5.0, 20.0, 500.0):
    energy, kin, _, virial = full_state(g, 1.0)
    h = 0.01
    derivative = (full_binding(g * np.exp(h), 1.0)
                  - full_binding(g * np.exp(-h), 1.0)) / (2 * h)
    assert abs(derivative - kin) < 1e-4
    assert abs(kin - virial) < 1e-4
    assert 0 < derivative < 0.5
    assert -energy > 0.5 * np.log(16 * g) - 1.5

# --- logarithmic asymptote including its first correction ---
e0, _, mean_y, _ = ground_state(0.5, np.log, 1.0)
g_large = 1e6
asymptote = 0.5 * np.log(8 * g_large) - GAMMA - e0
excess = full_binding(g_large, 1.0) - asymptote
first_correction = mean_y / np.sqrt(2 * g_large)
assert excess > 0 and abs(excess - first_correction) < 1e-4

# --- g at which the model and the full potential agree ---
g_cross = brentq(lambda g: full_binding(g, 1.0) - model_binding(g, 1.0),
                 0.01, 20.0, xtol=1e-6)

# --- worked example ---
alpha, mu, optical_ev = 12.0, 0.25, 2.0
r0 = 2 * np.pi * alpha
eps = model_eps(mu, r0)
eb_model = model_binding(mu, r0)
full_e, full_t, full_r, _ = full_state(mu, r0)
eb_full = -full_e
print(f"polarizability alpha = {alpha:.1f} bohr")
print(f"reduced mass mu = {mu:.2f} electron masses")
print(f"screening length r0 = {r0:.3f} bohr")
print(f"g = mu r0 = {mu * r0:.3f} (dimensionless)")
print(f"self-consistent eps = {eps:.4f} (dimensionless)")
print(f"model radius a = {eps / (2 * mu):.3f} bohr")
print(f"mean radius, full potential = {full_r:.3f} bohr")
print(f"model binding = {eb_model:.6f} hartree")
print(f"model binding = {eb_model * HARTREE_EV:.4f} eV")
print(f"plateau 3/(4 pi alpha) = {1.5 / r0:.6f} hartree")
print(f"plateau 3/(4 pi alpha) = {1.5 / r0 * HARTREE_EV:.4f} eV")
print(f"full-potential binding = {eb_full:.6f} hartree")
print(f"full-potential binding = {eb_full * HARTREE_EV:.4f} eV")
print(f"model/full binding ratio = {eb_model / eb_full:.4f}")
print(f"model sensitivity dlnE/dlnmu = {1 / (2 * eps - 1):.4f}")
print(f"full sensitivity dlnE/dlnmu = {full_t / eb_full:.4f}")
print(f"chosen optical onset = {optical_ev:.2f} eV")
print(f"transport gap, model = {optical_ev + eb_model * HARTREE_EV:.4f} eV")
print(f"transport gap, full = {optical_ev + eb_full * HARTREE_EV:.4f} eV")
print("alpha = 12 bohr: mu (m_e), model E_b (eV), full E_b (eV)")
for mass in (0.1, 0.2, 0.4, 0.8):
    print(f"  {mass:.1f}  {model_binding(mass, r0) * HARTREE_EV:.4f}"
          f"  {full_binding(mass, r0) * HARTREE_EV:.4f}")
print("E_b(mu=0.50)/E_b(mu=0.25): alpha (bohr), model, full")
for pol in (12.0, 120.0, 1200.0, 12000.0):
    length = 2 * np.pi * pol
    ratio_model = model_binding(0.5, length) / model_binding(0.25, length)
    ratio_full = full_binding(0.5, length) / full_binding(0.25, length)
    print(f"  {pol:.0f}  {ratio_model:.4f}  {ratio_full:.4f}")
print("E_b r0 (dimensionless): g, model, full, rigorous lower bound")
for g in (1.0, 10.0, 100.0, 1000.0, 10000.0):
    print(f"  {g:.0f}  {model_binding(g, 1.0):.4f}  {full_binding(g, 1.0):.4f}"
          f"  {0.5 * np.log(16 * g) - 1.5:.4f}")
print(f"model equals full potential at g = {g_cross:.3f}")
print(f"E_b r0 at that g = {model_binding(g_cross, 1.0):.4f}")
print(f"lowest eigenvalue e0 of -Laplacian + ln y = {e0:.5f}")
print(f"mean y in that state = {mean_y:.4f}")
print(f"plateau of E_b r0 for disk edge 2/a = {edge_plateau:.4f}")
print("success")
```

Output:

```
polarizability alpha = 12.0 bohr
reduced mass mu = 0.25 electron masses
screening length r0 = 75.398 bohr
g = mu r0 = 18.850 (dimensionless)
self-consistent eps = 5.5381 (dimensionless)
model radius a = 11.076 bohr
mean radius, full potential = 17.055 bohr
model binding = 0.016302 hartree
model binding = 0.4436 eV
plateau 3/(4 pi alpha) = 0.019894 hartree
plateau 3/(4 pi alpha) = 0.5414 eV
full-potential binding = 0.020984 hartree
full-potential binding = 0.5710 eV
model/full binding ratio = 0.7769
model sensitivity dlnE/dlnmu = 0.0992
full sensitivity dlnE/dlnmu = 0.2653
chosen optical onset = 2.00 eV
transport gap, model = 2.4436 eV
transport gap, full = 2.5710 eV
alpha = 12 bohr: mu (m_e), model E_b (eV), full E_b (eV)
  0.1  0.3954  0.4378
  0.2  0.4333  0.5375
  0.4  0.4625  0.6435
  0.8  0.4843  0.7544
E_b(mu=0.50)/E_b(mu=0.25): alpha (bohr), model, full
  12  1.0599  1.1886
  120  1.0186  1.1259
  1200  1.0059  1.0914
  12000  1.0018  1.0709
E_b r0 (dimensionless): g, model, full, rigorous lower bound
  1  0.6469  0.5495  -0.1137
  10  1.1416  1.3233  1.0376
  100  1.3756  2.3210  2.1889
  1000  1.4595  3.4172  3.3402
  10000  1.4871  4.5500  4.4915
model equals full potential at g = 3.904
E_b r0 at that g = 0.9710
lowest eigenvalue e0 of -Laplacian + ln y = 0.52651
mean y in that state = 1.2647
plateau of E_b r0 for disk edge 2/a = 0.7499
success
```
